**Donor tails from a measured binding energy**

Outside the central cell, the radial function u = rF of a donor s state is proportional to the Whittaker function W_{ν,1/2}(2r/(νa\*)), where F is the envelope, a\* the effective Bohr radius, ν = √(Ry\*/E), Ry\* the effective Rydberg and E the binding energy. The program asserts that inward Numerov integration agrees with this function, converges at fourth order and suppresses a bad seed at the derived far-tail rate, while outward integration fails. It also asserts that the density ratio to hydrogenic 1s falls with radius on the exterior grid, and that the closed point-cell norm agrees with quadrature. A finite-difference diagonalization with a tuned 0.2 nm well reproduces the chosen energy, the tail density and the weight inside the cell to within 0.1%, 0.5% and 1%, respectively. For rough phosphorus-in-silicon parameters, the decay length is 1.68 nm instead of 2.06 nm, and the density at 10 nm is about 0.095 of the 1s value. Wells of radius 0.1 to 0.3 nm change that ratio by less than 1%, whereas a 1 meV increase in binding lowers it by 13%. The output also sizes mass anisotropy, valley interference, thermal ionization, electric field and donor density, which the scalar isolated-donor model omits. Excited donor levels, left out of the neutral fractions, would raise them from 0.64 to about 0.72 at 77 K and severalfold at 300 K.

## Check in Python

```python
"""
Tail of a donor s state at a given (measured) binding energy E.
Result under test: outside the central cell u = r F is proportional to
W_{nu,1/2}(2 rho/nu), with rho = r/a*, nu = sqrt(Ry*/E) < 1, and
u'' = (lam - 2/rho) u, lam = 1/nu^2.  Relative to hydrogenic 1s the tail
contracts: decay length nu a*, density ratio falling with r.  If the central
cell shrinks to a point, the norm of W over rho is
N0 = [nu/2 + nu^2 + nu^3 psi'(1-nu)] / Gamma(1-nu)^2.
a*, Ry*: effective Bohr radius and Rydberg; F: envelope function.
"""
from functools import lru_cache
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize
from scipy.special import gamma, polygamma

# ---------- inputs (rough values, regime of phosphorus in silicon) ----------
mass, eps_r, binding = 0.30, 11.7, 45.0          # m_e, 1, meV
m_t, m_l, lattice = 0.19, 0.92, 0.543            # m_e, m_e, nm
donors_cm3 = 1e16
bohr_nm = sc.physical_constants["Bohr radius"][0] * 1e9
ry_mev = sc.physical_constants["Rydberg constant times hc in eV"][0] * 1e3
a_star = bohr_nm * eps_r / mass
ry_star = ry_mev * mass / eps_r**2
nu = np.sqrt(ry_star / binding)
lam = 1 / nu**2
assert nu < 1


@lru_cache(maxsize=None)
def whittaker(n, rho):
    return float(mp.whitw(n, 0.5, 2 * rho / n))


def whittaker_slope(n, rho):
    """d/d rho of W_{n,1/2}(2 rho/n), from the contiguous relation."""
    x = 2 * rho / n
    upper = float(mp.whitw(n + 1, 0.5, x))
    return (2 / n) * ((0.5 - n / x) * whittaker(n, rho) - upper / x)


def integral(power, lower, upper=25.0):
    """Integral of rho^power W^2 between two scaled radii."""
    cuts = [lower] + [c for c in (1.0, 6.0) if lower < c < upper] + [upper]
    return sum(quad(lambda s: s**power * whittaker(nu, s)**2, p, q,
                    epsabs=1e-11, epsrel=1e-8)[0]
               for p, q in zip(cuts[:-1], cuts[1:]))


def point_norm(n):
    return (n / 2 + n**2 + n**3 * polygamma(1, 1 - n)) / gamma(1 - n)**2


def density_1s(rho):
    return 4 * rho**2 * np.exp(-2 * rho)


def ratio_to_1s(rho, n=nu):
    return whittaker(n, rho)**2 / point_norm(n) / density_1s(rho)


def numerov(grid, first, second):
    """March u'' = (lam - 2/rho) u along a uniform grid, in its given order."""
    h2 = (grid[1] - grid[0])**2
    g = lam - 2 / grid
    outer = 1 - h2 * g / 12
    inner = 2 * (1 + 5 * h2 * g / 12)
    y = np.empty(len(grid))
    y[0], y[1] = first, second
    for k in range(1, len(grid) - 1):
        y[k + 1] = (inner[k] * y[k] - outer[k - 1] * y[k - 1]) / outer[k + 1]
    return y


# ---------- inward integration and matching ----------
cell_nm = 0.2
rho_c = cell_nm / a_star


def inward(h, length, flat_seed=False):
    grid = rho_c + h * np.arange(int(round(length / h)) + 1)
    second = 1.0 if flat_seed else np.exp(h / nu)
    y = numerov(grid[::-1], 1.0, second)[::-1]
    match = int(round(3.0 / h))
    return grid, y * whittaker(nu, float(grid[match])) / y[match]


def cell_error(h):
    grid, y = inward(h, 30.0)
    return abs(y[0] / whittaker(nu, float(grid[0])) - 1)


order_ratio = cell_error(0.01) / cell_error(0.005)
assert 11 < order_ratio < 21                       # fourth-order method
step = 0.0025
grid, u_in = inward(step, 30.0)
checks = [0, 200, 800, 2000, 4000, 6000]
inward_error = max(abs(u_in[k] / whittaker(nu, float(grid[k])) - 1)
                   for k in checks)
assert inward_error < 1e-6
# contraction theorem: the ratio to 1s falls at every exterior radius
assert np.all(np.diff(np.log(u_in) - np.log(grid) + grid) < 0)

# badly wrong (flat) seed: in the far tail its effect dies at the derived rate
g_bad, u_bad = inward(step, 12.0, flat_seed=True)
dev = []
for back in (1.0, 2.0):
    k = len(g_bad) - 1 - int(round(back / step))
    dev.append((g_bad[k], u_bad[k] / whittaker(nu, float(g_bad[k])) - 1))
seed_decay = dev[0][1] / dev[1][1]
seed_law = (np.exp(2 * (dev[0][0] - dev[1][0]) / nu)
            * (dev[0][0] / dev[1][0])**(-2 * nu))
assert abs(seed_decay / seed_law - 1) < 0.03       # next order in 1/rho

# outward marching from correct starting values is unstable
g_out = grid[:int(round(15 / step)) + 1]
u_out = numerov(g_out, whittaker(nu, float(g_out[0])),
                whittaker(nu, float(g_out[1])))
outward_error = abs(u_out[-1] / whittaker(nu, float(g_out[-1])) - 1)
assert outward_error > 1

# ---------- limits and norm of the Whittaker function ----------
assert abs(whittaker(nu, 1e-8) * gamma(1 - nu) - 1) < 1e-5
x_far = 2 * 10 / nu
leading = np.exp(-x_far / 2) * x_far**nu
remainder = whittaker(nu, 10.0) / leading - 1 - nu * (1 - nu) / x_far
next_term = -nu * (1 - nu)**2 * (2 - nu) / (2 * x_far**2)
assert abs(remainder / next_term - 1) < 0.15
norm0 = point_norm(nu)
norm_quad = integral(0, 0.0)
assert abs(norm_quad / norm0 - 1) < 1e-6
assert abs(point_norm(1 - 1e-5) - 1) < 1e-3

# ---------- finite central cells tuned to the same energy ----------


def tuned_well(radius):
    """Well depth (Ry*), interior weight, squared amplitude of W."""
    target = whittaker_slope(nu, radius) / whittaker(nu, radius)

    def interior(depth):
        def rhs(s, y):
            return [y[1], (lam - 2 / s - depth) * y[0], y[0]**2]
        return solve_ivp(rhs, (1e-6, radius), [1e-6, 1.0, 0.0],
                         rtol=1e-9, atol=1e-13).y[:, -1]

    def mismatch(depth):
        y = interior(depth)
        return y[1] / y[0] - target

    depth = brentq(mismatch, 0.0, (2.5 / radius)**2, xtol=1e-8)
    y = interior(depth)
    inside = y[2] * (whittaker(nu, radius) / y[0])**2
    outside = norm0 - integral(0, 0.0, radius)
    return depth, inside / (inside + outside), 1 / (inside + outside)


wells = {r: tuned_well(r / a_star) for r in (0.1, 0.2, 0.3)}
depth, weight_in, amp2 = wells[cell_nm]

# independent diagonalization over all radii, cell edge midway between nodes
h_fd = rho_c / 40.5
r_fd = h_fd * np.arange(1, int(25 / h_fd))
diag = 2 / h_fd**2 - 2 / r_fd - depth * (r_fd < rho_c)
off = np.full(len(r_fd) - 1, -1 / h_fd**2)
e_fd, v_fd = eigh_tridiagonal(diag, off, select="i", select_range=(0, 0))
e_fd_mev = -e_fd[0] * ry_star
dens_fd = v_fd[:, 0]**2 / h_fd
assert abs(e_fd_mev / binding - 1) < 1e-3          # grid error of order h^2
k5 = int(round(5 / h_fd)) - 1
tail_check = dens_fd[k5] / (amp2 * whittaker(nu, float(r_fd[k5]))**2)
assert abs(tail_check - 1) < 5e-3
assert abs(h_fd * dens_fd[r_fd < rho_c].sum() / weight_in - 1) < 0.01
beyond_fd = h_fd * (np.cumsum(dens_fd[::-1])[::-1] - dens_fd / 2)
beyond_1s = np.exp(-2 * r_fd) * (1 + 2 * r_fd + 2 * r_fd**2)
window = (r_fd > 0.05) & (r_fd < 15)
assert np.all(beyond_fd[window] < beyond_1s[window])

# ---------- measures of contraction, point-cell limit ----------
mean_r = integral(1, 0.0) / norm0 * a_star
crossover = brentq(lambda s: ratio_to_1s(s) - 1, 0.1, 5.0) * a_star
ratios = {r: ratio_to_1s(r / a_star) for r in (2, 5, 10, 15, 20)}
outer = {}
for r in (5, 10):
    s = r / a_star
    outer[r] = (integral(0, s) / norm0,
                np.exp(-2 * s) * (1 + 2 * s + 2 * s**2))
nu_shift = np.sqrt(ry_star / (binding + 1))
ratio_shift = ratio_to_1s(10 / a_star, nu_shift)

# ---------- effects left out of the model ----------


def valley_binding(mt, ml):
    """Variational binding (meV), trial exp(-sqrt((x^2+y^2)/a^2+z^2/b^2))."""
    def energy(p):
        a, b = np.exp(p)
        kinetic = 1 / (3 * a**2 * mt) + 1 / (6 * b**2 * ml)
        mean_inv = quad(lambda c: 1 / np.sqrt(a**2 * (1 - c**2)
                                              + b**2 * c**2), 0, 1)[0]
        return kinetic - mean_inv / eps_r
    best = minimize(energy, np.log([45.0, 28.0]), method="Nelder-Mead",
                    options={"xatol": 1e-6, "fatol": 1e-12})
    return -best.fun * 2 * ry_mev


assert abs(valley_binding(mass, mass) / ry_star - 1) < 1e-5
aniso = valley_binding(m_t, m_l)


def decay_nm(m, energy_mev):
    joule = energy_mev * 1e-3 * sc.e
    return sc.hbar / np.sqrt(2 * m * sc.m_e * joule) * 1e9


assert abs(decay_nm(mass, binding) / (nu * a_star) - 1) < 1e-6


def exponential_factor(m, r=10.0):
    return np.exp(-2 * r * (1 / decay_nm(m, binding)
                            - 1 / decay_nm(m, ry_star)))


phase = np.linspace(0, 2 * np.pi, 24, endpoint=False)
cx, cy, cz = np.meshgrid(*[np.cos(phase)] * 3)
valley_factor = (2 * (cx + cy + cz))**2 / 6
assert abs(valley_factor.mean() - 1) < 1e-10


def neutral_fraction(temp):
    kt = sc.k * temp
    m_dos = (m_t**2 * m_l)**(1 / 3) * sc.m_e
    n_band = 6 * 2 * (2 * np.pi * m_dos * kt / sc.h**2)**1.5 * 1e-6
    k_eq = n_band / 2 * np.exp(-binding * 1e-3 * sc.e / kt)
    return 1 - 2 / (1 + np.sqrt(1 + 4 * donors_cm3 / k_eq))


e_joule = binding * 1e-3 * sc.e
barrier_field = (np.pi * sc.epsilon_0 * eps_r * e_joule**2 / sc.e**3) * 1e-8
spacing = donors_cm3**(-1 / 3) * 1e7
mott = (0.25 / (a_star * 1e-7))**3

# ---------- output ----------
print(f"mass {mass:.2f} m_e, permittivity {eps_r:.1f}, E {binding:.1f} meV")
print(f"effective Rydberg Ry*            {ry_star:.2f} meV")
print(f"effective Bohr radius a*         {a_star:.3f} nm")
print(f"nu, and lam = E/Ry*              {nu:.4f}, {lam:.4f}")
print(f"decay length nu a*               {nu * a_star:.3f} nm")
print(f"Numerov step, outer start        {step:.4f}, {grid[-1]:.2f} a*")
print(f"inward: largest relative error   {inward_error:.1e}")
print(f"error ratio on halving step      {order_ratio:.1f}")
print(f"bad seed: drop factor per a*     {seed_decay:.2f}")
print(f"bad seed: derived factor         {seed_law:.2f}")
print(f"outward: relative error, 15 a*   {outward_error:.1e}")
print(f"W at origin, 1/Gamma(1-nu)       {1 / gamma(1 - nu):.4f}")
print(f"norm N0: formula, quadrature     {norm0:.6f}, {norm_quad:.6f}")
print(f"mean radius: donor, 1s           {mean_r:.3f}, {1.5 * a_star:.3f} nm")
print(f"density crossover radius         {crossover:.3f} nm")
for r, value in ratios.items():
    print(f"density ratio to 1s at {r:2d} nm     {value:.4g}")
for r, (donor, hydro) in outer.items():
    print(f"weight beyond {r:2d} nm: donor, 1s   {donor:.3e}, {hydro:.3e}")
print(f"ratio at 10 nm if E is 1 meV up  {ratio_shift:.4g}")
for r, (dep, inside, amp) in wells.items():
    tail = ratios[10] * amp * norm0
    print(f"well {r:.1f} nm: depth               {dep * ry_star / 1e3:.2f} eV")
    print(f"  weight inside, ratio at 10 nm  {inside:.5f}, {tail:.4g}")
print(f"diagonalized well 0.2 nm: E      {e_fd_mev:.3f} meV")
print(f"its tail density / W form, 5 a*  {tail_check:.5f}")
print(f"valley masses m_t, m_l           {m_t:.2f}, {m_l:.2f} m_e")
print(f"anisotropic variational binding  {aniso:.2f} meV")
for name, m in (("m*", mass), ("m_t", m_t), ("m_l", m_l)):
    print(f"{name:3s}: decay length at E          {decay_nm(m, binding):.3f} nm")
    print(f"  exponential factor at 10 nm    {exponential_factor(m):.3e}")
print(f"valley wavelength (k0 = 0.85 X)  {lattice / 0.85:.3f} nm")
print(f"largest valley density factor    {valley_factor.max():.2f}")
print(f"donor density                    {donors_cm3:.1e} cm^-3")
for temp in (4, 77, 300):
    print(f"neutral fraction at {temp:3d} K        {neutral_fraction(temp):.3g}")
print(f"classical over-barrier field     {barrier_field:.4f} MV/cm")
print(f"cube root of volume per donor    {spacing:.1f} nm")
print(f"Mott rule-of-thumb density       {mott:.2e} cm^-3")
print("verified")
```

Running it gives:

```
mass 0.30 m_e, permittivity 11.7, E 45.0 meV
effective Rydberg Ry*            29.82 meV
effective Bohr radius a*         2.064 nm
nu, and lam = E/Ry*              0.8140, 1.5092
decay length nu a*               1.680 nm
Numerov step, outer start        0.0025, 30.10 a*
inward: largest relative error   3.7e-10
error ratio on halving step      15.9
bad seed: drop factor per a*     9.95
bad seed: derived factor         10.01
outward: relative error, 15 a*   3.3e+04
W at origin, 1/Gamma(1-nu)       0.2017
norm N0: formula, quadrature     0.706281, 0.706281
mean radius: donor, 1s           2.071, 3.096 nm
density crossover radius         2.252 nm
density ratio to 1s at  2 nm     1.119
density ratio to 1s at  5 nm     0.3821
density ratio to 1s at 10 nm     0.09525
density ratio to 1s at 15 nm     0.02685
density ratio to 1s at 20 nm     0.00794
weight beyond  5 nm: donor, 1s   3.708e-02, 1.383e-01
weight beyond 10 nm: donor, 1s   2.570e-04, 3.565e-03
ratio at 10 nm if E is 1 meV up  0.08279
well 0.1 nm: depth               20.89 eV
  weight inside, ratio at 10 nm  0.00335, 0.09542
well 0.2 nm: depth               4.28 eV
  weight inside, ratio at 10 nm  0.01071, 0.09567
well 0.3 nm: depth               1.68 eV
  weight inside, ratio at 10 nm  0.02213, 0.09599
diagonalized well 0.2 nm: E      45.001 meV
its tail density / W form, 5 a*  0.99980
valley masses m_t, m_l           0.19, 0.92 m_e
anisotropic variational binding  29.61 meV
m* : decay length at E          1.680 nm
  exponential factor at 10 nm    1.092e-01
m_t: decay length at E          2.111 nm
  exponential factor at 10 nm    1.717e-01
m_l: decay length at E          0.959 nm
  exponential factor at 10 nm    2.070e-02
valley wavelength (k0 = 0.85 X)  0.639 nm
largest valley density factor    6.00
donor density                    1.0e+16 cm^-3
neutral fraction at   4 K        1
neutral fraction at  77 K        0.64
neutral fraction at 300 K        0.00412
classical over-barrier field     0.0411 MV/cm
cube root of volume per donor    46.4 nm
Mott rule-of-thumb density       1.78e+18 cm^-3
verified
```
